# Honeycomb stability diagram and triple-point separation of two coupled silicon islands: a program that tests the result

```python
"""Charge-stability honeycomb of two capacitively coupled silicon islands.

Result under test: the two triple points at the ends of the inter-island edge
are separated, in fractions of the honeycomb period vectors, by
    delta1 = Cm (C1 - Cm) / D,  delta2 = Cm (C2 - Cm) / D,  D = C1 C2 - Cm^2,
with C1, C2 the total island capacitances (Cm included), Cm the mutual one.
Inverse: Cm/C2 = delta1/(1-delta2),  Cm/C1 = delta2/(1-delta1).
The independent road is the energy of the explicit capacitor network:
stored field energy minus the work done by the gate batteries.

Units: aF, mV, meV. The number Q_E is e in aF mV; it is also e^2/(1 aF) in meV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import logsumexp

Q_E = const.e / 1e-21
K_B = const.k / const.e * 1e3          # meV per kelvin


def make_network(gates, ground, mutual):
    """Capacitor list; nodes 0,1 islands, 2 ground, 3,4 gates."""
    return [(0, 2, ground[0]), (1, 2, ground[1]),
            (0, 3, gates[0][0]), (0, 4, gates[0][1]),
            (1, 3, gates[1][0]), (1, 4, gates[1][1]), (0, 1, mutual)]


def island_potentials(net, N, Vg):
    fixed = (0.0, Vg[0], Vg[1])
    matrix = np.zeros((2, 2))
    charge = -Q_E * np.array(N, dtype=float)
    for i, j, cap in net:
        matrix[i, i] += cap
        if j < 2:
            matrix[j, j] += cap
            matrix[i, j] -= cap
            matrix[j, i] -= cap
        else:
            charge[i] += cap * fixed[j - 2]
    return np.linalg.solve(matrix, charge)


def no_levels(N):
    return 0.0


def energy(net, N, Vg, levels=no_levels):
    """Field energy minus battery work, plus single-particle energy, in meV."""
    phi = island_potentials(net, N, Vg)
    volt = (phi[0], phi[1], 0.0, Vg[0], Vg[1])
    total = 0.0
    for i, j, cap in net:
        total += 0.5 * cap * (volt[i] - volt[j])**2
        if j > 2:
            total -= volt[j] * cap * (volt[j] - volt[i])
    return total / Q_E + levels(N)


def triple_point(net, trio, levels=no_levels):
    """Gate voltages at which three charge states have equal energy."""
    def mismatch(V):
        f = [energy(net, N, V, levels) for N in trio]
        return np.array([f[1] - f[0], f[2] - f[0]])
    origin = mismatch((0.0, 0.0))
    slope = np.column_stack([mismatch((1.0, 0.0)) - origin,
                             mismatch((0.0, 1.0)) - origin])
    V = np.linalg.solve(slope, -origin)
    assert np.max(np.abs(mismatch(V))) < 1e-7
    return V


def lever_arms(net):
    base = island_potentials(net, (0, 0), (0.0, 0.0))
    return np.column_stack([
        island_potentials(net, (0, 0), (1.0, 0.0)) - base,
        island_potentials(net, (0, 0), (0.0, 1.0)) - base])


LOWER = ((0, 0), (1, 0), (0, 1))
UPPER = ((1, 1), (1, 0), (0, 1))


def read_diagram(net, levels=no_levels):
    """Infer Cm as an experiment would, from diagram and lever arms."""
    low = triple_point(net, LOWER, levels)
    high = triple_point(net, UPPER, levels)
    periods = np.column_stack([
        triple_point(net, ((1, 0), (2, 0), (1, 1)), levels) - low,
        triple_point(net, ((0, 1), (1, 1), (0, 2)), levels) - low])
    delta = np.linalg.solve(periods, high - low)
    ratio1 = delta[1] / (1 - delta[0])       # Cm/C1
    ratio2 = delta[0] / (1 - delta[1])       # Cm/C2
    addition1 = lever_arms(net)[0] @ periods[:, 0]
    mutual = Q_E / addition1 * ratio1 / (1 - ratio1 * ratio2)
    return dict(low=low, high=high, periods=periods, delta=delta,
                ratio1=ratio1, ratio2=ratio2, addition1=addition1,
                mutual=mutual)


def totals(gates, ground, mutual):
    return np.sum(gates, axis=1) + np.array(ground) + mutual


def charging_matrix(C1, C2, Cm):
    return Q_E / (C1 * C2 - Cm**2) * np.array([[C2, Cm], [Cm, C1]])


def delta_formula(C1, C2, Cm):
    D = C1 * C2 - Cm**2
    return np.array([Cm * (C1 - Cm) / D, Cm * (C2 - Cm) / D])


def assert_ground_states(net, V, trio):
    lowest = min(energy(net, N, V)
                 for N in itertools.product(range(-3, 5), repeat=2))
    for N in trio:
        assert abs(energy(net, N, V) - lowest) < 1e-7


# Random networks, from weak to very strong mutual coupling.
rng = np.random.default_rng(7)
candidates = list(itertools.product(range(-3, 4), repeat=2))
ring = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]
n_networks, n_points = 30, 0
for _ in range(n_networks):
    G = np.array([[rng.uniform(2, 5), rng.uniform(0, 1)],
                  [rng.uniform(0, 1), rng.uniform(2, 5)]])
    grd = rng.uniform(1, 10, 2)
    Cm = 10**rng.uniform(-1, 2)
    C1, C2 = totals(G, grd, Cm)
    net = make_network(G, grd, Cm)
    E = charging_matrix(C1, C2, Cm)
    # The six nearest-neighbour conditions select the global ground state.
    for _ in range(6):
        x = rng.uniform(-1, 1, 2)
        V = Q_E * np.linalg.solve(G, x)
        best = min(candidates, key=lambda N: energy(net, N, V))
        inside = []
        for N in candidates:
            u = E @ (x - np.array(N))
            if (abs(u[0]) <= E[0, 0] / 2 and abs(u[1]) <= E[1, 1] / 2 and
                    abs(u[0] - u[1]) <= (E[0, 0] + E[1, 1]) / 2 - E[0, 1]):
                inside.append(N)
        assert inside == [best]
        n_points += 1
    data = read_diagram(net)
    assert_ground_states(net, data["low"], LOWER)
    assert_ground_states(net, data["high"], UPPER)
    assert np.allclose(data["delta"], delta_formula(C1, C2, Cm), rtol=1e-6)
    assert np.isclose(data["ratio1"], Cm / C1, rtol=1e-6)
    assert np.isclose(data["ratio2"], Cm / C2, rtol=1e-6)
    assert np.isclose(data["mutual"], Cm, rtol=1e-6)
    assert np.allclose(data["periods"], Q_E * np.linalg.inv(G), rtol=1e-6,
                       atol=1e-6)
    # The hexagon drawn through its six triple points fills one period cell.
    corner = np.array([triple_point(net, ((0, 0), ring[k], ring[(k + 1) % 6]))
                       for k in range(6)])
    nxt = np.roll(corner, -1, axis=0)
    area = 0.5 * abs(np.sum(corner[:, 0] * nxt[:, 1]
                            - corner[:, 1] * nxt[:, 0]))
    assert np.isclose(area, abs(np.linalg.det(data["periods"])), rtol=1e-6)

# Worked example: rough typical values for silicon MOS islands.
radius_nm, oxide_nm, eps_oxide = 20.0, 10.0, 3.9
area_m2 = np.pi * (radius_nm * 1e-9)**2
plate_aF = eps_oxide * const.epsilon_0 * area_m2 / (oxide_nm * 1e-9) * 1e18
density_cm2 = 2e12
electrons = density_cm2 * 1e4 * area_m2
gates = np.array([[4.0, 0.6], [0.5, 3.5]])
ground = np.array([6.0, 5.5])          # leads and all other electrodes
Cm = 1.5
C1, C2 = totals(gates, ground, Cm)
net = make_network(gates, ground, Cm)
E = charging_matrix(C1, C2, Cm)
Em = E[0, 1]
data = read_diagram(net)
low, high, periods = data["low"], data["high"], data["periods"]
step = high - low
alpha = lever_arms(net)
assert_ground_states(net, low, LOWER)
assert_ground_states(net, high, UPPER)
assert np.allclose(data["delta"], delta_formula(C1, C2, Cm), rtol=1e-8)
assert np.allclose(alpha @ step, [Em, Em], rtol=1e-8)
assert np.isclose(data["addition1"], E[0, 0], rtol=1e-8)
assert np.isclose(data["mutual"], Cm, rtol=1e-8)

# Doubling the island capacitance matrix at fixed gate coupling must leave
# the zero-bias diagram unchanged while the coupling energy halves.
ground2 = 2 * np.array([C1, C2]) - 2 * Cm - gates.sum(axis=1)
net2 = make_network(gates, ground2, 2 * Cm)
assert np.allclose(triple_point(net2, LOWER), low, rtol=1e-8)
assert np.allclose(triple_point(net2, UPPER), high, rtol=1e-8)
Em_scaled = (lever_arms(net2) @ step)[0]
assert np.isclose(Em_scaled, Em / 2, rtol=1e-8)

# Same totals without cross capacitance: line jump versus point separation.
plain_gates = np.diag(np.diag(gates))
plain_ground = np.array([C1, C2]) - Cm - plain_gates.sum(axis=1)
plain = make_network(plain_gates, plain_ground, Cm)


def line_position(N2, V2=10.0):
    def f(V1):
        return (energy(plain, (1, N2), (V1, V2))
                - energy(plain, (0, N2), (V1, V2)))
    return -f(0.0) / (f(1.0) - f(0.0))


line_jump = line_position(1) - line_position(0)
point_step = (triple_point(plain, UPPER) - triple_point(plain, LOWER))[0]
assert np.isclose(line_jump, Q_E * Cm / (plain_gates[0, 0] * C2), rtol=1e-7)
assert np.isclose(point_step, Q_E * data["delta"][0] / plain_gates[0, 0],
                  rtol=1e-7)
assert line_jump > 1.05 * point_step

# Equal islands: approach to the merged-island limit.
C_equal = 12.0
equal_rows = []
for fraction in (0.01, 0.1, 0.5, 0.9):
    m = fraction * C_equal
    island = make_network(np.eye(2), [C_equal - m - 1] * 2, m)
    value = read_diagram(island)["delta"][0]
    assert np.isclose(value, m / (C_equal + m), rtol=1e-6)
    equal_rows.append((fraction, value))


# Single-particle levels: pair separation is unchanged, periods are not.
def uneven_levels(N):
    return 0.7 * (N[0] >= 1) + 1.3 * (N[1] >= 1) + 0.4 * (N[0] >= 2)


uneven = read_diagram(net, uneven_levels)
assert np.allclose(uneven["high"] - uneven["low"], step, rtol=1e-7)
assert not np.allclose(uneven["periods"], periods, rtol=1e-3)

mass_ratio, degeneracy = 0.19, 4       # in-plane mass; spin times valley
spacing = (2 * np.pi * const.hbar**2
           / (degeneracy * mass_ratio * const.m_e * area_m2)
           / const.e * 1e3)
ladder = read_diagram(net, lambda N: 0.5 * spacing * (N[0]**2 + N[1]**2))
assert np.allclose(ladder["high"] - ladder["low"], step, rtol=1e-7)
E_ladder = E + spacing * np.eye(2)
assert np.isclose(ladder["mutual"], Q_E * Em / np.linalg.det(E_ladder),
                  rtol=1e-7)

# Inter-island tunnelling and temperature, along the axis of the pair, for one
# spinless level per island. The separation is taken between the points where
# successive total charges are equally probable; conductance peaks can differ.
tunnel = 0.02


def pair_energy(T, t):
    kT = K_B * T

    def one_electron(V):
        H = np.array([[energy(net, (1, 0), V), -t],
                      [-t, energy(net, (0, 1), V)]])
        return -kT * logsumexp(-np.linalg.eigvalsh(H) / kT)

    def first(s):
        V = low + s * step
        return one_electron(V) - energy(net, (0, 0), V)

    def second(s):
        V = low + s * step
        return energy(net, (1, 1), V) - one_electron(V)

    return Em * (brentq(second, 0.5, 3, xtol=1e-13)
                 - brentq(first, -2, 0.5, xtol=1e-13))


T_cold, T_helium = 0.1, 4.2
pair = {}
for T in (T_cold, T_helium):
    pair[T] = pair_energy(T, tunnel)
    kT = K_B * T
    assert np.isclose(pair[T], Em + 2 * kT * np.log(2 * np.cosh(tunnel / kT)),
                      rtol=1e-7)

bias = 0.05                           # source-drain bias in mV
rate = 1e9                            # lead tunnel rate per second
lifetime = const.hbar * rate / const.e * 1e3


def percent(value, reference):
    return 100 * (value / reference - 1)


print(f"random networks / ground-state points: {n_networks} / {n_points}")
print(f"island radius, oxide thickness: {radius_nm:.0f}, {oxide_nm:.0f} nm")
print(f"plate estimate of gate capacitance, no fringing: {plate_aF:.2f} aF")
print(f"electron density: {density_cm2:.1e} cm^-2")
print(f"electrons per island: {electrons:.0f}")
print(f"gate capacitances to island 1: {gates[0, 0]:.1f}, {gates[0, 1]:.1f} aF")
print(f"gate capacitances to island 2: {gates[1, 0]:.1f}, {gates[1, 1]:.1f} aF")
print(f"leads and other electrodes: {ground[0]:.1f}, {ground[1]:.1f} aF")
print(f"mutual capacitance Cm: {Cm:.2f} aF")
print(f"total capacitances C1, C2: {C1:.2f}, {C2:.2f} aF")
print(f"determinant D: {C1 * C2 - Cm**2:.2f} aF^2")
print(f"e^2/(1 aF): {Q_E:.3f} meV")
print(f"charging energies E1, E2: {E[0, 0]:.3f}, {E[1, 1]:.3f} meV")
print(f"coupling energy Em: {Em:.4f} meV")
print(f"lower triple point (Vg1,Vg2): {low[0]:.3f}, {low[1]:.3f} mV")
print(f"upper triple point (Vg1,Vg2): {high[0]:.3f}, {high[1]:.3f} mV")
print(f"pair separation (Vg1,Vg2): {step[0]:.3f}, {step[1]:.3f} mV")
print(f"period vector 1: {periods[0, 0]:.3f}, {periods[1, 0]:.3f} mV")
print(f"period vector 2: {periods[0, 1]:.3f}, {periods[1, 1]:.3f} mV")
print(f"delta1, delta2: {data['delta'][0]:.5f}, {data['delta'][1]:.5f}")
print(f"inferred Cm/C1, Cm/C2: {data['ratio1']:.5f}, {data['ratio2']:.5f}")
print(f"lever arms, island 1: {alpha[0, 0]:.4f}, {alpha[0, 1]:.4f} meV/mV")
print(f"lever arms, island 2: {alpha[1, 0]:.4f}, {alpha[1, 1]:.4f} meV/mV")
print(f"E1 from lever arms and period: {data['addition1']:.3f} meV")
print(f"inferred Cm: {data['mutual']:.4f} aF")
print(f"Em after doubling C at fixed G: {Em_scaled:.4f} meV")
print(f"no cross coupling, line jump in Vg1: {line_jump:.3f} mV")
print(f"no cross coupling, point separation in Vg1: {point_step:.3f} mV")
print(f"error if delta1 is read as Cm/C2: "
      f"{percent(data['delta'][0], Cm / C2):.1f} %")
for fraction, value in equal_rows:
    print(f"equal islands, Cm/C = {fraction:.2f}: delta = {value:.4f}")
print(f"in-plane mass: {mass_ratio:.2f} m_e; degeneracy: {degeneracy}")
print(f"large-N mean level spacing per electron: {spacing:.3f} meV")
print(f"Cm inferred with level ladder: {ladder['mutual']:.4f} aF")
print(f"its error: {percent(ladder['mutual'], Cm):.1f} %")
print(f"inter-island tunnel coupling t: {tunnel:.3f} meV")
for T in (T_cold, T_helium):
    print(f"kT at {T:.1f} K: {K_B * T:.4f} meV")
    print(f"pair separation energy at {T:.1f} K: {pair[T]:.4f} meV")
    print(f"excess over Em at {T:.1f} K: {percent(pair[T], Em):.1f} %")
print(f"Em/k_B: {Em / K_B:.1f} K")
print(f"bias: {bias:.2f} mV; bias energy/Em: {100 * bias / Em:.1f} %")
print(f"lead tunnel rate: {rate:.1e} s^-1")
print(f"lifetime broadening: {lifetime * 1e3:.3f} ueV")
print(f"lifetime broadening/Em: {100 * lifetime / Em:.3f} %")
print("checks complete")
```

Output:

```
random networks / ground-state points: 30 / 180
island radius, oxide thickness: 20, 10 nm
plate estimate of gate capacitance, no fringing: 4.34 aF
electron density: 2.0e+12 cm^-2
electrons per island: 25
gate capacitances to island 1: 4.0, 0.6 aF
gate capacitances to island 2: 0.5, 3.5 aF
leads and other electrodes: 6.0, 5.5 aF
mutual capacitance Cm: 1.50 aF
total capacitances C1, C2: 12.10, 11.00 aF
determinant D: 130.85 aF^2
e^2/(1 aF): 160.218 meV
charging energies E1, E2: 13.469, 14.816 meV
coupling energy Em: 1.8367 meV
lower triple point (Vg1,Vg2): 14.853, 18.274 mV
upper triple point (Vg1,Vg2): 19.062, 22.658 mV
pair separation (Vg1,Vg2): 4.210, 4.384 mV
period vector 1: 40.932, -5.847 mV
period vector 2: -7.017, 46.779 mV
delta1, delta2: 0.12151, 0.10890
inferred Cm/C1, Cm/C2: 0.12397, 0.13636
lever arms, island 1: 0.3420, 0.0906 meV/mV
lever arms, island 2: 0.0921, 0.3305 meV/mV
E1 from lever arms and period: 13.469 meV
inferred Cm: 1.5000 aF
Em after doubling C at fixed G: 0.9183 meV
no cross coupling, line jump in Vg1: 5.462 mV
no cross coupling, point separation in Vg1: 4.867 mV
error if delta1 is read as Cm/C2: -10.9 %
equal islands, Cm/C = 0.01: delta = 0.0099
equal islands, Cm/C = 0.10: delta = 0.0909
equal islands, Cm/C = 0.50: delta = 0.3333
equal islands, Cm/C = 0.90: delta = 0.4737
in-plane mass: 0.19 m_e; degeneracy: 4
large-N mean level spacing per electron: 0.501 meV
Cm inferred with level ladder: 1.3972 aF
its error: -6.9 %
inter-island tunnel coupling t: 0.020 meV
kT at 0.1 K: 0.0086 meV
pair separation energy at 0.1 K: 1.8768 meV
excess over Em at 0.1 K: 2.2 %
kT at 4.2 K: 0.3619 meV
pair separation energy at 4.2 K: 2.3395 meV
excess over Em at 4.2 K: 27.4 %
Em/k_B: 21.3 K
bias: 0.05 mV; bias energy/Em: 2.7 %
lead tunnel rate: 1.0e+09 s^-1
lifetime broadening: 0.658 ueV
lifetime broadening/Em: 0.036 %
checks complete
```
